One spinor and two scalar loops: Born-Infeld quartic term and birefringence

**1. Definitions and conventions**

Atomic units (ħ = mₑ = e = 4πε₀ = 1, c = 1/α) and Gaussian fields are used. With X = E² − B² and Y = E·B, the Maxwell Lagrangian is X/8π. The vector E + iB undergoes a complex rotation under a Lorentz transformation, so the invariant of a constant field is its square, X + 2iY. Y changes sign under parity, so a parity-conserving Lagrangian depends on X and Y².

The matter is one Dirac spinor and two complex, minimally coupled scalars, all of mass m and charge magnitude q. The assumptions are one loop (the matter feels the prescribed field and nothing else), fields nearly constant over a length 1/(mc) and a time 1/(mc²), and fields small against E_c = m²c³/q.

From here on energies are in mc², momenta in mc, fields in E_c, and the loop Lagrangian is L = m⁴c⁵ℓ. Then Π = p − A and [Π₁, Π₂] = iB for B along z. The squared mass is a variable μ, set to 1 at the end. The expansion is

ℓ = aX + c₁X² + c₂Y² + d₁X³ + d₂XY² + …

A term of order k in the fields scales as μ^(2−k), because E_c ∝ μ and m⁴ ∝ μ². The claim is c₁ = 1/192π² and c₂ = 4c₁ for the three loops together. The coefficients can be read off with E parallel to B, where X = E² − B², Y = EB and

ℓ = ℓ₀(B) + E²ℓ₂(B) + O(E⁴)
ℓ₀ = −aB² + c₁B⁴ − d₁B⁶,  ℓ₂ = a + (c₂ − 2c₁)B² + (3d₁ − d₂)B⁴

The vacuum persistence amplitude is exp(i∫ℓ d⁴x) and also exp(−iE_vac T), so ℓ is minus the energy density that sets the phase of the vacuum. In a magnetic field this is the vacuum energy of the matter. With an electric field it includes the level shift of part 3, which is negative although the mean of the matter Hamiltonian rises.

**2. Landau levels and the magnetic part ℓ₀**

The operator â = (Π₁ + iΠ₂)/√(2B) obeys [â, â†] = 1, and Π₁² + Π₂² = B(2â†â + 1). In the gauge A = (0, Bx, 0) the orbit centre is p_y/B with p_y spaced by 2π/L_y, so each level holds B/2π states per unit area; a lattice torus test confirms this count for the three lowest levels. A mode has frequency ω = √(p² + M²), with p the momentum along z.

For the scalar, M² = μ + (2n+1)B. Particle and antiparticle each bring ω/2, so the vacuum energy is +ω per mode.

For the spinor, H = α·Π + β√μ. The product rule α_iα_j = δ_ij + iε_ijkΣ_k gives (α·Π)² = Π² + iΣ_z[Π₁, Π₂] = Π² − Σ_zB. Hence M² = μ + (2n + 1 ∓ 1)B, that is μ + 2nB with multiplicity 1, 2, 2, … The filled negative-energy sea gives −ω per mode. With the upper sign for the scalar,

ℓ₀ = ∓(B/2π) Σ ∫dp/2π √(p² + M²)

Three derivatives in μ make this converge. Since ∂_μ³ω = (3/8)ω⁻⁵ and, with p = M tan φ, ∫dp ω⁻⁵ = M⁻⁴∫cos³φ dφ = 4/(3M⁴),

∂_μ³ℓ₀ = ∓S/8π²,  S = B Σ M⁻⁴

The derivatives lose terms μ², μB and B², none of which is quartic. Writing M⁻⁴ = ∫₀^∞ ds s exp(−sM²) and y = sB turns the level sums into geometric series, Σ e^(−(2n+1)y) = 1/(2 sinh y) and 1 + 2Σ_(n≥1) e^(−2ny) = coth y:

S_sc = ∫ds e^(−μs) y/(2 sinh y),  S_sp = ∫ds e^(−μs) y coth y

The series y/sinh y = 1 − y²/6 + 7y⁴/360 − 31y⁶/15120 and y coth y = 1 + y²/3 − y⁴/45 + 2y⁶/945, with ∫ds s^k e^(−s) = k!, give at μ = 1

S_sc = 1/2 − B²/6 + 7B⁴/30 − 31B⁶/42 + …
S_sp = 1 + 2B²/3 − 8B⁴/15 + 32B⁶/21 + …

The Taylor series have radius π in y while s runs to infinity, so these are asymptotic series, with terms growing like k!(B/π)^k.

**3. The electric part ℓ₂**

In the gauge A_z = −Et the momentum drifts, p → p + Et. Expanding the state in the instantaneous eigenstates |j(p)⟩ gives i ċ_j = ε_jc_j − iE Σ_k ⟨j|∂_p k⟩c_k. The last term is a perturbation of order E and lowers the ground level by E²|⟨j|∂_p 0⟩|²/(ε_j − ε₀) at second order. The drift itself only shifts p in the integral of ε₀. That integral diverges, but its μ derivative, which is all that is used below, is unchanged by the shift.

For the spinor, write H = α_zp + W with W = α₁Π₁ + α₂Π₂ + β√μ. Then W² = M² and W anticommutes with α_z, so α_z pairs the eigenvalues ±M of W and H splits into blocks Mσ_z + pσ_x, one for each positive-energy mode. The block equals ω(σ_z cos ϑ + σ_x sin ϑ) with tan ϑ = p/M. Its eigenvectors turn through ϑ/2, so |⟨+|∂_p −⟩| = ϑ′/2 = M/2ω². The gap is 2ω, and the contribution to ℓ per block is

E² ∫dp/2π · M²/(8ω⁵) = E²/(12πM²)

For the scalar, each mode is a complex oscillator −∂_φ∂_φ* + ω²|φ|². On functions of r = |φ|² it acts as −∂_r r∂_r + ω²r. The ground state is ψ ∝ √ω e^(−ωr) with energy ω, and ∂_pψ = (ω′/2ω)(1 − 2ωr)ψ. Acting on (1 − 2ωr)ψ the operator returns 3ω times it, so this is the one-pair state at gap 2ω. Its norm is 1, because r is exponentially distributed with mean 1/2ω and variance 1/4ω². With ω′ = p/ω and ∫dp p²ω⁻⁵ = M⁻²∫sin²φ cos φ dφ = 2/(3M²),

E² ∫dp/2π · p²/(8ω⁵) = E²/(24πM²)

So ℓ₂ = (B/2π) κ Σ M⁻² with κ_sc = 1/24π and κ_sp = 1/12π; numerical overlaps of neighbouring eigenstates give πκ = 0.0416667 and 0.0833333. One derivative makes the sum converge, and the same S appears:

∂_μℓ₂ = −κS/2π

**4. The coefficients**

At order 2, the B⁰ term gives ∂_μa = −1/96π² (scalar) and −1/24π² (spinor), in total −1/16π². Thus a ∝ ln μ plus a divergent constant; it multiplies X and is absorbed in the renormalized charge and field, so that the quadratic term is X/8π. The magnetic side agrees: ∂_μ³ ln μ = 2, so −2∂_μa = ∓S₂/8π² with S₂ = −1/6 and 2/3, which returns the same two values.

At order 4 the factor μ⁻² has first derivative −2 and third derivative −24.

Scalar: −24c₁ = −(7/30)/8π², so c₁ = 7/5760π². Next −2(c₂ − 2c₁) = −(−1/6)/48π², so c₂ − 2c₁ = −10/5760π² and c₂ = 4/5760π².

Spinor: −24c₁ = (−8/15)/8π², so c₁ = 1/360π². Next −2(c₂ − 2c₁) = −(2/3)/24π², so c₂ − 2c₁ = 5/360π² and c₂ = 7/360π².

ℓ₄,sp = [16X² + 112Y²]/5760π²,  ℓ₄,sc = [7X² + 4Y²]/5760π²

At one loop the vacuum energies add:

ℓ₄ = [(16 + 14)X² + (112 + 8)Y²]/5760π² = [X² + 4Y²]/192π²

Restoring units with m⁴c⁵/E_c⁴ = q⁴/(m⁴c⁷),

L₄ = q⁴/(192π²m⁴c⁷) [(E² − B²)² + 4(E·B)²]

Each loop scales as its own q⁴/m⁴, and c₂ − 4c₁ is +48/5760π² for a spinor and −24/5760π² for a scalar. The ratio 4 therefore requires

Σ_scalars q⁴/m⁴ = 2 Σ_spinors q⁴/m⁴

One spinor and two scalars satisfy this if all three have the same q/m; otherwise the count alone does not decide.

At order 6 the factor μ⁻⁴ has derivatives −4 and −120. Then 120d₁ = ∓S₆/8π² gives d₁ = 31/40320π² and 1/630π². From 4(3d₁ − d₂) = κS₄/2π, 3d₁ − d₂ = 7/5760π² and −1/180π², so d₂ = 11/10080π² and 13/1260π². The sums are d₁ = (32 + 31)/20160π² and d₂ = (52 + 11)/5040π²:

ℓ₆ = X[X² + 4Y²]/320π²

**5. Closed form, and why the ratio is 4**

In Euclidean time the parallel fields become fields b₁ = B in the (1,2) plane and b₂ in the (3,4) plane, with b₂² = −E². The Gaussian integral over a complex scalar is 1/det(Π² + μ), so ℓ_sc = −Tr ln(Π² + μ) per four-volume. The Grassmann integral is det(iΠ̸ + √μ). Conjugation with γ₅ flips the sign of Π̸, so this equals det(Π̸² + μ)^(1/2) and ℓ_sp = +½Tr ln(Π̸² + μ). The eigenvalues of Π² are (2n+1)b₁ + (2l+1)b₂ with density b₁b₂/4π². In Π̸² = Π² + ½Σγ_iγ_j[Π_i, Π_j] the commuting matrices iγ₁γ₂ and iγ₃γ₄ add the four shifts ±b₁ ± b₂, as tested with explicit matrices. Using −ln λ = ∫ds s⁻¹e^(−sλ) + const, the level sums give 1/(4 sinh sb₁ sinh sb₂), and the four shifts give 4 cosh sb₁ cosh sb₂. With x = sE, the continuation sb₂ = −ix turns sb₂/sinh sb₂ into x/sin x and cosh sb₂ into cos x:

ℓ_sc = (1/16π²)∫ds s⁻³e^(−μs) xy/(sin x sinh y)
ℓ_sp = −(1/8π²)∫ds s⁻³e^(−μs) xy cot x coth y
ℓ_sp + 2ℓ_sc = (1/8π²)∫ds s⁻³e^(−μs) xy(1 − cos x cosh y)/(sin x sinh y)

with orders 0 and 2 subtracted. The series of these integrands agree with a numerical fit of the level sums S for all five coefficients to a tested relative 10⁻⁵. The poles at sE = π, 2π, … describe pair creation, of size exp(−π/E) and absent from the power series; in the summed integrand those at even multiples of π cancel when B = 0.

For b₁ = b₂ = b the summed integrand is y²(1 − cosh²y)/sinh²y = −y², purely quadratic, so every term beyond charge renormalization vanishes on this self-dual field. There X = −2b² and Y² = −b⁴, so c₁X² + c₂Y² = (4c₁ − c₂)b⁴ and d₁X³ + d₂XY² = X(4d₁ − d₂)b⁴. This forces c₂ = 4c₁ and d₂ = 4d₁. In terms of w = X + 2iY,

c₁X² + c₂Y² = (c₁/2 + c₂/8)|w|² + (c₁/4 − c₂/16)(w² + w*²)

so ratio 4 leaves c₁|w|², which is unchanged by the duality rotation E + iB → e^(iχ)(E + iB).

**6. Born-Infeld**

It is convenient to use G = 4πL/E_c². Since m⁴c⁵/E_c² = αq², the loop theory has G = X/2 + 4παq²ℓ. The Born-Infeld theory with field parameter b (in E_c) is G = b²(1 − √Δ), Δ = 1 − v, v = X/b² + Y²/b⁴. From 1 − √(1−v) = v/2 + v²/8 + v³/16 + …, collecting powers of 1/b²,

G = X/2 + [X² + 4Y²]/8b² + X[X² + 4Y²]/16b⁴ + …

The quartic Y² term comes from v/2, and the sextic XY² term from the cross term of v²/8. Matching 1/8b² = 4παq²/192π² = αq²/48π gives b = √(6π/αq²). The sextic terms share their shape but not their size: the loop has αq²/80π, Born-Infeld has 1/16b⁴ = α²q⁴/576π², and the ratio is 7.2π/αq². The loop theory is Born-Infeld through quartic order and not at sixth order.

**7. A probe wave in a constant background**

The field equations are ∇×E = −∂_tB/c and ∇×H = ∂_tD/c with

D = ∂G/∂E = 2G_X E + G_Y B,  H = −∂G/∂B = 2G_X B − G_Y E

A weak wave ∝ exp[iω(n k·r/c − t)], with unit vector k, amplitude δE = e and ω ≪ mc², obeys δB = n k×e and δD + n k×δH = 0. The variations are

δD = 2G_X e + G_Y δB + 2E δG_X + B δG_Y
δH = 2G_X δB − G_Y e + 2B δG_X − E δG_Y

The G_Y terms cancel, since δB − n k×e = 0. With k×(k×e) = −e_⊥,

2G_X(e − n²e_⊥) + 2(E + n k×B)δG_X + (B − n k×E)δG_Y = 0   (W)

The component along k shows that k·e is of first order in the nonlinearity, so it drops out of δG_X and δG_Y at that order. In these small terms n = 1, and 2G_X(1 − n²) ≈ −2(n − 1). Define Q = E_⊥ + k×B and P = B_⊥ − k×E. Then k×Q = k×E − B_⊥ = −P, so P and Q are transverse, orthogonal and equally long. The triple product gives

δX = 2E·e − 2B·(k×e) = 2Q·e,  δY = B·e + E·(k×e) = P·e

Inserting δG_X = G_XX δX + G_XY δY and δG_Y = G_XY δX + G_YY δY,

2(n − 1)e = 4G_XX Q(Q·e) + 2G_XY[Q(P·e) + P(Q·e)] + G_YY P(P·e)

For Q ≠ 0 this 2×2 matrix is a multiple of the unit matrix if and only if G_XY = 0 and G_YY = 4G_XX. When G_XY = 0 the modes are polarized along Q and P, with

n_Q − 1 = 2G_XX Q²,  n_P − 1 = G_YY Q²/2

For the quartic term G_XX = 8παq²c₁, G_YY = 8παq²c₂ and G_XY = 0, so

n_Q − 1 = 16παq²c₁Q²,  n_P − 1 = 4παq²c₂Q²

The splitting 4παq²(c₂ − 4c₁)Q² vanishes for every background and direction precisely when c₂ = 4c₁, and the common index is n − 1 = αq²Q²/12π. The vacuum still slows the light; it treats both polarizations alike at this order. A numerical solution of the full dispersion problem for an oblique E, B and k confirms both formulas to a relative 10⁻³ for three other ratios c₂/c₁, along with the polarization of the Q mode. For ratio 4 it leaves a splitting that falls sixteenfold when the fields are halved.

In a pure magnetic field β = B/E_c at angle θ to k, Q² = β²sin²θ; the Q mode has e perpendicular to the plane of k and B and the P mode has e in it. Then n_P − n_Q is +αq²β²sin²θ/30π for the spinor and −αq²β²sin²θ/60π for each scalar. If both scalars have mass m_s, the total is the spinor value times 1 − (m/m_s)⁴. In a pure electric field Q = E_⊥, the indices are the same and the Q mode lies in the plane. For a crossed field moving along k, B = k×E gives Q = 0 and no index at this order for any c₁, c₂.

**8. What survives beyond the quartic term**

Take E = 0 and θ = 90°, so X = −β², Y = 0 and G_XY = 0 because G is even in Y. The sextic term γ₆X(X² + 4Y²), γ₆ = αq²/80π, has G_XX = 6γ₆X and G_YY = 8γ₆X. It shifts n_Q by −12γ₆β⁴ and n_P by −4γ₆β⁴, so

n_P − n_Q = 8γ₆β⁴ = αq²β⁴/10π

In this geometry (W) can be solved without expanding. The terms with δG_X and δG_Y have no component along k, so k·e = 0. For e along k×B, δY = 0 and δX = 2nβe, giving 2G_X(1 − n²) + 4n²G_XXβ² = 0. For e along B, δX = 0 and δY = βe, giving 2G_X(1 − n²) + G_YYβ² = 0. Hence

n_Q² = G_X/(G_X − 2G_XXβ²),  n_P² = 1 + G_YYβ²/2G_X

For G = X/2 + γ(X² + 4Y²) and u = 4γβ² one has 2G_X = 1 − u, G_XX = 2γ, G_YY = 8γ, so n_Q² = (1−u)/(1−3u) = 1 + 2u + 6u² and n_P² = (1+u)/(1−u) = 1 + 2u + 2u² to second order. The difference of the indices is −2u², which for γ = αq²/48π is −α²q⁴β⁴/72π². For Born-Infeld, G_X = 1/(2√Δ), G_XX = 1/(4b²Δ^(3/2)) and G_YY = 1/(b²√Δ) with Δ = 1 + β²/b², so n_P² = Δ and n_Q² = Δ/(Δ − β²/b²) = Δ: no splitting at any β. Its sextic term supplies 8β⁴/16b⁴, which cancels −2u² = −β⁴/2b⁴. One oblique background at finite field was tested and also shows no splitting, to 10⁻²⁵. The loop's sextic term overshoots this cancellation by the factor 7.2π/αq².

The one-loop indices at first order in α can be had without expanding in β. Write the integrand of part 5 as f₀(y) + x²f₂(y) in the normalization 1/8π². The spinor has f₀ = −y coth y, f₂ = (y coth y)/3, and the sum has f₀ = −y tanh(y/2), f₂ = y(1 + 2cosh y)/(6 sinh y). Let h(y²) = f₀(y). At Y = 0, y² = −s²X, so each X derivative brings −s². At fixed X and small Y, the parallel-frame fields solve E² − B² = −β², EB = Y, so E² ≈ Y²/β² and B² ≈ β² + Y²/β², and ℓ_YY = (2/β²)(ℓ₂ + ∂ℓ₀/∂B²). Therefore, with y = sβ,

ℓ_XX = (1/8π²)∫ds s e^(−s) h″,  ℓ_YY = (1/4π²β²)∫ds s⁻¹e^(−s)(f₂ + h′)

The order-2 subtractions cancel in f₂ + h′.

Two-loop terms are not treated. For q = 1, those with an internal photon enter the index at order α²β² and those with a scalar self-coupling λ at order αλβ². Nothing derived here fixes the ratio of Y² to X² in the photon terms. At first order in λ, with the mass renormalized, the self-coupling terms are products of mean values ⟨|φ|²⟩ = −∂_μℓ_sc, whose leading field dependence is proportional to X, so they contribute to X² only. For a potential λ|φ|⁴ in each scalar, ⟨|φ|⁴⟩ = 2⟨|φ|²⟩² and the leading field dependence X/96π² of ⟨|φ|²⟩ add −4λX²/(96π²)² to ℓ. This changes n_P − n_Q by αλβ²/144π³, which equals αβ⁴/10π at β² = 5λ/72π² ≈ 0.007λ. Relative to αβ⁴/10π the photon terms are α/β² times a number not computed here, so they dominate at small enough β unless that number vanishes.

**9. Worked example**

The model is the electron plus two hypothetical scalars of electron mass and charge, so q = 1, 1/α = 137.036 and mc² = 510999 eV. The chosen values are β = 0.1, θ = 90° and a photon of 1 eV (λ = 12398.4 Å), about 2×10⁻⁶ of mc². The values below are listed in the numerical output or follow from it by simple arithmetic.

The critical field is E_c = 1.32329×10⁸ V/Å, so the background is cB = 1.32329×10⁷ V/Å, or B = 4.41×10⁸ T. With m⁴c⁵ = 8.87402×10¹² eV/Å³,

L₄ = 8.87402×10¹² × 10⁻⁴/192π² = 4.683×10⁵ eV/Å³

against B²/8π = 4.83855×10¹¹ eV/Å³, a fraction αβ²/24π ≈ 9.7×10⁻⁷. The matching Born-Infeld field is √(6π × 137.036) = 50.82 times E_c, or 6.725×10⁹ V/Å. The sextic ratio is 7.2π × 137.036 ≈ 3100. The weak-field series of the loop is useful only well below E_c, which is itself far below b: at 0.1E_c the splitting of part 8 already lies 4.5% below its leading β⁴ law, as shown below.

At leading order 16πc₁ and 4πc₂ are 2/45π and 7/90π for the spinor, 7/360π and 1/360π for a scalar. Multiplying by αβ² = 0.01/137.036, in units of 10⁻⁶:

spinor: n_Q − 1 = 1.03236, n_P − 1 = 1.80664, difference +0.77427
scalar: n_Q − 1 = 0.45166, n_P − 1 = 0.06452, difference −0.38714
sum: 1.03236 + 2×0.45166 = 1.93568 = 1.80664 + 2×0.06452

The spinor raises the P mode more and each scalar raises the Q mode more, and two scalars close the gap.

The integrals of part 8 give for the sum n_Q − 1 = 1.90216×10⁻⁶ and n_P − 1 = 1.92434×10⁻⁶, lower than the leading value by 3.35×10⁻⁸ and 1.13×10⁻⁸. Since 8γ₆β⁴ = 2.32282×10⁻⁸, the sextic estimates are 1.5 and 0.5 times this, 3.48×10⁻⁸ and 1.16×10⁻⁸. The computed splitting is 2.21807×10⁻⁸, which is 4.5% below the β⁴ law. At β = 0.01 the ratio to the law is 0.999516, a shortfall of 0.048%; the roughly hundredfold change is what a relative correction of order β² predicts. The iterated quartic term is −7.49×10⁻¹², some 3000 times smaller than the splitting. Apart from this iterated term, which is of order α², these figures are one-loop values at first order in α; without a scalar self-coupling, the omitted two-loop terms change the residual splitting, at leading order in β, by αβ⁴/10π times α/β² = 0.73 times the number left open in part 8.

For the spinor alone the integrals give a splitting of 7.81929×10⁻⁷, 1.0% above its leading value. The scalars suppress it to 2.21807×10⁻⁸/7.81929×10⁻⁷ = 0.028. The two modes slip in phase by 2π(n_P − n_Q)d/λ, so the quarter-wave length is λ/4(n_P − n_Q):

spinor: 12398.4/(4 × 7.81929×10⁻⁷) = 3.96×10⁹ Å, about 0.40 m
sum: 12398.4/(4 × 2.21807×10⁻⁸) = 1.40×10¹¹ Å, about 14 m

For scalars of mass 1.1m the factor is 1 − 1.1⁻⁴ = 0.316987, and 0.316987 × 7.74273×10⁻⁷ = 2.4543×10⁻⁷. The dispersion relation solved with the quartic Lagrangian gives 2.45429×10⁻⁷, lower by a relative 2×10⁻⁵, the size of the u² terms of part 8. A 10% mass difference thus restores about a third of the spinor splitting. For m_s = m(1 + δ) with small δ the factor is 4δ, and 4δαβ²/30π equals αβ⁴/10π at δ = 3β²/4. At β = 0.1 the masses must agree to better than about 0.75% before the β⁴ term dominates.

Numbers as computed

```
sc: pi^2*(da/dmu,c1,c2,d1,d2) = [-1/96, 7/5760, 1/1440, 31/40320, 11/10080], c2/c1 = 4/7
sp: pi^2*(da/dmu,c1,c2,d1,d2) = [-1/24, 1/360, 7/360, 1/630, 13/1260], c2/c1 = 7
tot: pi^2*(da/dmu,c1,c2,d1,d2) = [-1/16, 1/192, 1/48, 1/320, 1/80], c2/c1 = 4
sc real-field 5760pi^2*(c1,c2) = 7.0, 4.0
sp real-field 5760pi^2*(c1,c2) = 16.0, 112.0
c2/c1 total, real-field road = 4.0 
pi*kappa scalar = 0.0416667 
pi*kappa spinor = 0.0833333 
1/alpha = 137.036 
mc^2 = 510999.0 eV
Ec = 1.32329e+8 V/A
beta = 0.1 
background cB = 1.32329e+7 V/A
background B = 4.41401e+8 T
m^4c^5 = 8.87402e+12 eV/A^3
Maxwell B^2/8pi = 4.83855e+11 eV/A^3
L4 total = 468295.0 eV/A^3
b/Ec = 50.8239 
Born-Infeld field b = 6.72545e+9 V/A
sextic loop / sextic Born-Infeld = 3099.68 
photon energy = 1.0 eV
wavelength = 12398.4 A
sp leading n_Q-1 = 1.03236e-6 
sp leading n_P-1 = 1.80664e-6 
sp leading n_P-n_Q = 7.74273e-7 
sc leading n_Q-1 = 4.51659e-7 
sc leading n_P-1 = 6.45228e-8 
sc leading n_P-n_Q = -3.87137e-7 
tot leading n_Q-1 = 1.93568e-6 
tot leading n_P-1 = 1.93568e-6 
tot leading n_P-n_Q = 0.0 
sp full one-loop n_Q-1 = 1.01533e-6 
sp full one-loop n_P-1 = 1.79726e-6 
sp full one-loop n_P-n_Q = 7.81929e-7 
tot full one-loop n_Q-1 = 1.90216e-6 
tot full one-loop n_P-1 = 1.92434e-6 
tot full one-loop n_P-n_Q = 2.21807e-8 
alpha beta^4/(10 pi) = 2.32282e-8 
tot n_P-n_Q / beta^4 law at beta=0.01 = 0.999516 
iterated quartic n_P-n_Q = -7.49378e-12 
suppression tot/sp = 0.0283666 
quarter-wave length sp = 3.96405e+9 A
quarter-wave length tot = 1.39744e+11 A
scalar mass ratio m_s/m = 1.1 
1-(m/m_s)^4 = 0.316987 
quartic n_P-n_Q with heavier scalars = 2.45429e-7
```
